# Diffusion of Vacancies That Bind Reversibly to Oxygen in Silicon

A silicon wafer contains dissolved oxygen and a smaller number of vacancies. Each oxygen atom is interstitial: it sits near the middle of a bond between two neighbouring silicon atoms. A free vacancy V migrates quickly, but when it meets an oxygen atom O the two can bind into a pair VO, which may later separate:

\[
\mathrm{V}+\mathrm{O}\rightleftharpoons \mathrm{VO}.
\]

Concentrations are numbers per unit volume: \(C_V\) for free vacancies, \(C_{VO}\) for pairs, \(C_O\) for unpaired oxygen, and \(C_T=C_V+C_{VO}\) for all vacancies. The free vacancies have diffusivity \(D_V\). Until a part says otherwise, the following is assumed:

- the temperature and the oxygen concentration are uniform;
- pairs and oxygen atoms do not move;
- pairs are rare compared with oxygen, \(C_{VO}\ll C_O\), so \(C_O\) is constant;
- vacancies are neither created nor destroyed inside the crystal, and their electric charge is ignored.

The problem is to find how the total vacancy population spreads, and when the answer can be trusted.

## (a) The association constant

**Question.** Define \(K=C_{VO}/(C_VC_O)\) in equilibrium. Find \(K\) for dilute defects by counting states, given the energy \(E_b>0\) released on binding.

**Solution.** Take a volume \(\Omega\) with \(N=N_s\Omega\) lattice sites. Each silicon atom has four bonds, each shared by two atoms, so there are \(2N\) bonds.

A vacancy has \(N\) possible positions and an interstitial oxygen \(2N\). The small displacements of oxygen around its bond are not counted separately. In a pair, the oxygen bridges two of the four atoms around the vacancy. There are \(4\cdot3/2=6\) such choices, so a pair has \(6N\) states.

For \(n_V\) free vacancies, \(n_O\) unpaired oxygen atoms and \(n_P\) pairs, the dilute statistical weight is

\[
W=\frac{N^{n_V}}{n_V!}\,\frac{(2N)^{n_O}}{n_O!}\,
\frac{(6N)^{n_P}}{n_P!}\,e^{n_PE_b/kT}.
\]

The factorials appear because defects of one kind are indistinguishable. Forming one more pair removes one vacancy and one oxygen atom. At the maximum of \(W\) this leaves the weight unchanged for large numbers:

\[
1=\frac{W_{\rm new}}{W}
=\frac{n_Vn_O}{n_P+1}\,\frac{6N}{N\cdot2N}\,e^{E_b/kT}
\simeq\frac{n_Vn_O}{n_P}\,\frac{3}{N}\,e^{E_b/kT}.
\]

Since each concentration is a number divided by \(\Omega\),

\[
K=\frac{n_P\,\Omega}{n_Vn_O}
=\frac{3\Omega}{N}e^{E_b/kT}
=\frac{3}{N_s}e^{E_b/kT}.
\]

\(K\) has the unit of volume, so \(KC_O\) is a pure number. Changes of vibrational entropy on binding would multiply \(K\) by a further factor, which is set to 1 here.

An explicit sum over all pair numbers, for 40 vacancies and 20,000 oxygen atoms on \(10^7\) sites with \(e^{E_b/kT}=267\), gives 1.00103 times this \(K\). Of the excess, 0.00100 is a filling effect: one bond in a thousand is occupied, which slightly reduces the room for free oxygen. The remaining 0.00003 comes from the fluctuation of the pair number in so small a sample.

## (b) The diffusivity of all vacancies

**Question.** Let pairs form at the rate \(k_fC_OC_V\) and dissociate at the rate \(k_rC_{VO}\), per unit volume. Assume that binding is locally equilibrated at every instant. Derive the diffusion equation for \(C_T\).

**Solution.** The net rate of pair formation is

\[
R=k_fC_OC_V-k_rC_{VO}.
\]

Free vacancies diffuse and are lost to pairing, while pairs change by reaction alone:

\[
\frac{\partial C_V}{\partial t}=D_V\nabla^2C_V-R,
\qquad
\frac{\partial C_{VO}}{\partial t}=R.
\]

Adding the equations cancels \(R\), because binding does not destroy a vacancy:

\[
\frac{\partial C_T}{\partial t}=D_V\nabla^2C_V.
\]

In equilibrium \(R=0\), so \(K=k_f/k_r\). Local equilibrium then gives

\[
C_T=C_V+KC_OC_V=(1+KC_O)C_V,
\qquad C_V=\frac{C_T}{1+KC_O}.
\]

The denominator is uniform and can be taken outside the Laplacian:

\[
\boxed{\frac{\partial C_T}{\partial t}=D_{\rm eff}\nabla^2C_T,
\qquad D_{\rm eff}=\frac{D_V}{1+KC_O}.}
\]

The factor \(1/(1+KC_O)\) is the fraction of vacancies that are free. It is also the fraction of time for which one vacancy can move, averaged over many bindings. Each free interval has the ordinary diffusivity; the waiting between intervals slows the population.

Local equilibrium does not mean that \(R\) may be dropped from the equation for \(C_V\). From \(C_{VO}=KC_OC_V\),

\[
R=\frac{\partial C_{VO}}{\partial t}
=\frac{KC_O}{1+KC_O}\frac{\partial C_T}{\partial t}.
\]

The forward and backward rates nearly cancel, but their small difference supplies or removes the trapped vacancies. Dropping it would wrongly restore \(D_V\).

If \(KC_O\ll1\), then \(D_{\rm eff}\to D_V\). If \(KC_O\gg1\), then \(D_{\rm eff}\to D_V/(KC_O)\), inversely proportional to oxygen. The flux is unchanged at a given gradient of free vacancies, since \(D_{\rm eff}\nabla C_T=D_V\nabla C_V\). Trapping therefore slows transients, but not a steady flow between boundaries at which \(C_V\) is fixed.

**Discrete traps.** The rate equations smear oxygen into a continuum. To see that this is not essential, consider a cubic lattice of spacing \(d\). Let \(p_i\) be the probability of finding the vacancy on site \(i\), and \(\pi_i\) the equilibrium weight of that site: 1 for an ordinary site and \(\pi_t\) for a trap. With equal jump conductance \(g\) on every bond,

\[
\frac{dp_i}{dt}=g\sum_{j\,{\rm next\,to}\,i}
\left(\frac{p_j}{\pi_j}-\frac{p_i}{\pi_i}\right).
\]

For a slow, long-wavelength disturbance, \(u=p_i/\pi_i\) varies smoothly. Averaging over many sites gives \(\langle\pi\rangle\,\partial u/\partial t=gd^2\nabla^2u\). If a fraction \(c\) of sites are traps, \(\langle\pi\rangle=1+c(\pi_t-1)\), so the diffusivity is \(gd^2/[1+c(\pi_t-1)]\). This is the same law, with \(KC_O\) replaced by \(c(\pi_t-1)\).

For 6 randomly placed traps among 125 sites and \(\pi_t=30\), the formula gives \(1/(1+29\times6/125)=0.4181\) of the free diffusivity. The slow decay mode of the discrete lattice gives 0.4180 at wavenumber \(0.01/d\) and 0.4181 at \(0.001/d\); the small gap closes as the wavelength grows.

Equal conductance is an assumption. When the conductance of every bond touching a trap was halved, for one trap among 343 sites, the diffusivity fell by a further relative amount of about 1.1 times the trap fraction. Such a correction is small when traps are sparse.

## (c) How fast must binding be?

**Question.** Drop local equilibrium. For a disturbance of wavenumber \(q\), find its slow decay rate to the first correction, and describe the opposite limit of very rapid diffusion.

**Solution.** Write \(a=k_fC_O\) for the trapping rate of one free vacancy, \(b=k_r\) for the release rate of one pair, and \(x=D_Vq^2\). Let both concentrations vary as \(e^{iqz-st}\). The equations of part (b) become

\[
(s-x-a)C_V+bC_{VO}=0,\qquad
aC_V+(s-b)C_{VO}=0.
\]

A nonzero solution requires a vanishing determinant:

\[
(s-x-a)(s-b)-ab=s^2-(x+a+b)s+xb=0.
\]

For small \(x\), put \(s=\alpha x+\gamma x^2+\dots\). The terms of order \(x\) give

\[
-\alpha(a+b)+b=0,\qquad
\alpha=\frac{b}{a+b}=\frac1{1+a/b}=\frac1{1+KC_O}.
\]

This is the local-equilibrium result. The terms of order \(x^2\) give

\[
\alpha^2-\alpha-\gamma(a+b)=0,\qquad
\gamma=-\frac{\alpha(1-\alpha)}{a+b}=-\frac{ab}{(a+b)^3}.
\]

Dividing \(\gamma\) by \(\alpha\) gives the relative correction:

\[
s=D_{\rm eff}q^2\left[1-\frac{D_Vq^2a}{(a+b)^2}+\dots\right].
\]

The decay is slower than \(D_{\rm eff}q^2\), because trapped vacancies take a finite time to respond. For \(a=1.6\), \(b=1\) and \(x=0.01\) in common rate units, the predicted relative reduction is \(0.016/2.6^2=0.002367\); the eigenvalue of the coupled equations gives 0.002365.

In the opposite limit, \(x\gg a,b\), one root is close to \(x\): free vacancies spread before they are trapped. The other root is small compared with \(x\), so \(s^2\) can be neglected in the quadratic, giving \(s\simeq xb/(x+a+b)\to b\). The trapped part then decays at the release rate, and no single diffusivity describes the population.

## (d) Vacancies leaving a wafer

**Question.** A wafer at 900 °C starts with a uniform, equilibrated total \(C_0=10^{13}\ \mathrm{cm^{-3}}\). Its surface \(z=0\) removes free vacancies, so \(C_V=0\) there. Find the profile and the number lost through this surface after 10 s. Use \(C_O=5\times10^{17}\ \mathrm{cm^{-3}}\), \(N_s=5\times10^{22}\ \mathrm{cm^{-3}}\), \(E_b=1.10\) eV and \(D_V=(10^{-3}\ \mathrm{cm^2/s})\,e^{-0.45\,\mathrm{eV}/kT}\).

**Solution.** At this temperature \(kT=0.1011\) eV. The constants follow in turn:

\[
K=\frac{3}{5\times10^{22}}e^{1.10/0.1011}\,\mathrm{cm^3}
=3.19\times10^{-18}\ \mathrm{cm^3},\qquad KC_O=1.59,
\]

\[
D_V=1.17\times10^{-5}\ \mathrm{cm^2/s},\qquad
D_{\rm eff}=\frac{1.17\times10^{-5}}{2.59}
=4.5\times10^{-6}\ \mathrm{cm^2/s}.
\]

About 39 % of the vacancies are free.

Treat the wafer as deep. Local equilibrium turns \(C_V=0\) at the surface into \(C_T=0\). Since the problem supplies no length of its own, try \(C_T=C_0f(\eta)\) with \(\eta=z/(2\sqrt{D_{\rm eff}t})\). Then

\[
\frac{\partial C_T}{\partial t}=-\frac{\eta}{2t}C_0f',\qquad
D_{\rm eff}\frac{\partial^2C_T}{\partial z^2}=\frac{1}{4t}C_0f''.
\]

Equating them gives \(f''=-2\eta f'\), hence \(f'=Ae^{-\eta^2}\). The conditions \(f(0)=0\) and \(f(\infty)=1\) fix \(A=2/\sqrt\pi\), because \(\int_0^\infty e^{-\eta^2}d\eta=\sqrt\pi/2\). Therefore

\[
C_T=C_0\,\mathrm{erf}\!\left(\frac{z}{2\sqrt{D_{\rm eff}t}}\right).
\]

The slope at the surface is \(C_0/\sqrt{\pi D_{\rm eff}t}\). Multiplying by \(D_{\rm eff}\) gives the outward flux, and integrating over time gives the loss per unit area:

\[
Q=\int_0^t C_0\sqrt{\frac{D_{\rm eff}}{\pi t'}}\,dt'
=2C_0\sqrt{\frac{D_{\rm eff}t}{\pi}}.
\]

Here \(\sqrt{D_{\rm eff}t}=67\ \mu\mathrm m=6.7\times10^{-3}\) cm, so \(Q=7.6\times10^{10}\ \mathrm{cm^{-2}}\). Without traps the diffusion length would be 108 µm, and the loss, proportional to it, would be 1.6 times larger.

At 100 µm the total is \(0.71C_0\) with traps and \(0.49C_0\) without. Trapping keeps more vacancies in the wafer by confining depletion closer to the surface.

These results can be compared with a solution of the full rate equations, including the finite number of traps, which gradually empty as vacancies leave. The capture rate follows from steady diffusion to a sphere of radius \(r_0\): the profile \(C_V(1-r_0/r)\) gives an inward current \(4\pi r_0D_VC_V\), so \(k_f=4\pi r_0D_V\). For \(r_0=0.5\) nm, \(a=3.7\times10^6\ \mathrm{s^{-1}}\) and \(b=2.3\times10^6\ \mathrm{s^{-1}}\). With a reflecting plane at 388 µm, the full solution differs from the error function by at most \(4.3\times10^{-5}C_0\), reached at the plane itself.

Most of this difference comes from the reflecting plane, which the error function ignores. The reaction lag of part (c) is far smaller: taking \(q=1/(67\ \mu\mathrm m)\), its relative size is \(2.7\times10^{-8}\).

## (e) Dependence on temperature

**Question.** Let \(D_V=D_0e^{-E_m/kT}\). What activation energy would be read from the local slope of \(\ln D_{\rm eff}\) against \(1/kT\)?

**Solution.** Put \(\beta=1/kT\) and \(X=KC_O\). Since \(X\propto e^{\beta E_b}\), \(dX/d\beta=E_bX\). Then

\[
\ln D_{\rm eff}=\ln D_0-\beta E_m-\ln(1+X),
\]

\[
E_{\rm app}=-\frac{d\ln D_{\rm eff}}{d\beta}
=E_m+E_b\frac{X}{1+X}.
\]

The binding energy enters in proportion to the trapped fraction. This apparent energy, minus the slope, is \(E_m\) for weak trapping and \(E_m+E_b\) for strong trapping. At 900 °C it is \(0.45+1.10\times0.615=1.13\) eV, well above the migration energy of a free vacancy.

With the other parameters held fixed, the model gives:

| Temperature (°C) | \(KC_O\) | \(D_{\rm eff}\) (cm²/s) |
|---|---|---|
| 800 | 4.4 | \(1.4\times10^{-6}\) |
| 900 | 1.6 | \(4.5\times10^{-6}\) |
| 1000 | 0.68 | \(9.9\times10^{-6}\) |
| 1100 | 0.33 | \(1.7\times10^{-5}\) |

From 1100 to 800 °C, \(D_{\rm eff}\) falls by a factor of about 12. Multiplying each entry by \(1+KC_O\) recovers \(D_V\), which falls by only about 2.9. The remaining factor of about 4 comes from increased trapping.

## (f) Filled traps and uneven oxygen

**Question.** First let vacancies occupy an appreciable part of the oxygen, whose total concentration \(O_T\) is uniform. Then return to sparse vacancies but let \(C_O\) vary in space. How does the flux change in each case?

**Solution.** With filling, unpaired oxygen is \(O_T-C_{VO}\). Mass action gives

\[
C_{VO}=KC_V(O_T-C_{VO})
\quad\Longrightarrow\quad
C_{VO}=\frac{KO_TC_V}{1+KC_V}.
\]

The derivative of \(C_V/(1+KC_V)\) is \(1/(1+KC_V)^2\), so

\[
\frac{dC_T}{dC_V}=1+\frac{KO_T}{(1+KC_V)^2}.
\]

The flux \(-D_V\nabla C_V\) becomes \(-D(C_V)\nabla C_T\), with

\[
D(C_V)=\frac{D_V}{1+KO_T/(1+KC_V)^2}.
\]

This diffusivity depends on position through \(C_V\), and so must stay inside the divergence. When the traps are so full that \((1+KC_V)^2\gg KO_T\), nearly all added vacancies remain free and \(D\to D_V\). In the wafer \(KC_V\) is initially about \(1.2\times10^{-5}\), and saturation raises the diffusivity by a relative \(1.5\times10^{-5}\).

For uneven oxygen, let \(S(\mathbf r)=1+KC_O(\mathbf r)\). Then \(C_V=C_T/S\), and differentiating the quotient gives

\[
\mathbf J=-D_V\nabla\frac{C_T}{S}
=-\frac{D_V}{S}\nabla C_T+\frac{D_V}{S}C_T\nabla\ln S.
\]

The second term carries vacancies towards oxygen-rich regions. At rest in a closed crystal \(C_V\) is uniform, while \(C_T\) is proportional to \(S\). Thus replacing \(D_V\) by a local \(D_{\rm eff}\) in Fick's law for \(C_T\) is insufficient.

In a closed row of 30 cells with \(KC_O\) rising linearly from 0.2 to 3.0, an initially uniform total evolved to an end-to-end ratio of 3.333, equal to \((1+3.0)/(1+0.2)\).

## (g) Moving pairs and a second oxygen atom

**Question.** Restore uniform oxygen and sparse vacancies. Allow VO to diffuse with diffusivity \(D_{VO}\), and to bind another oxygen atom into immobile VO₂. Find the new effective diffusivity and assess the wafer result.

**Solution.** Define \(K_2=C_{VO_2}/(C_{VO}C_O)\). In VO₂ the oxygen atoms bridge two separate pairs of the vacancy's four neighbours. Four atoms can be divided into two pairs in 3 ways. The counting of part (a) now gives

\[
K_2=\frac{\Omega\,3N}{(6N)(2N)}e^{E_2/kT}
=\frac{1}{4N_s}e^{E_2/kT},
\]

where \(E_2\) is the energy released when the second oxygen binds, again with no entropy factor. In local equilibrium,

\[
C_T=C_V\left(1+KC_O+KK_2C_O^2\right),\qquad
\mathbf J=-(D_V+KC_OD_{VO})\nabla C_V.
\]

Eliminating \(C_V\) gives

\[
D_{\rm eff}=\frac{D_V+KC_OD_{VO}}{1+KC_O+KK_2C_O^2}.
\]

Pair motion alone has a small effect here. The rough value \(D_{VO}=1.1\times10^{-7}\ \mathrm{cm^2/s}\) raises the result of part (d) by 1.5 %. The gain is \(KC_OD_{VO}/D_V\), so it grows with the binding energy: for \(E_b=1.5\) eV it would be 79 %.

The second oxygen matters more. VO meets a second oxygen atom mainly through its own motion, which is much faster than that of oxygen. The small flux it carries is neglected here. With \(E_2=1.1\) eV, the ratio \(C_{VO_2}/C_{VO}\) is 0.13 and \(D_{\rm eff}\) falls by 7.6 % (by 23 % at 800 °C, so the table of part (e) is affected more at its cold end). For \(E_2=1.5\) eV the ratio is 7.0, and \(D_{\rm eff}\) falls by 81 % to \(8.5\times10^{-7}\ \mathrm{cm^2/s}\). The one-oxygen formula then fails as a description of the total, although the principle of dividing by the total-to-free ratio survives.

**The real material.** The oxygen content is a rough typical value for Czochralski silicon, the usual oxygen-containing wafer material. The vacancy content is a plausible order for a wafer cooled quickly from a high-temperature anneal. The energies and diffusivities are rough model values, so the calculated \(D_{\rm eff}\) is not a measured property. Changing \(E_b\) by \(-0.1\) or \(+0.1\) eV moves it to \(7.3\times10^{-6}\) or \(2.2\times10^{-6}\ \mathrm{cm^2/s}\). The real uncertainty is wider. With \(E_b=1.10\) eV the model releases a vacancy from VO in about 4 s at 300 °C, whereas real VO pairs survive to about that temperature, which points to a binding energy nearer 1.5 eV. That value, with no entropy factor, would give \(KC_O=83\) and \(D_{\rm eff}=1.4\times10^{-7}\ \mathrm{cm^2/s}\) at 900 °C. The 1.10 eV used here is at best an effective value for this temperature, and the slopes of part (e) are properties of the model. Real wafers can also break the one-oxygen assumption, with the possible 81 % reduction found above. They may also contain voids or oxide precipitates that absorb vacancies; those sinks need an added loss term and are not sized here.

The entropy factor set to 1 in part (a) can matter as much as the binding energy: multiplying \(K\) by \(e\) or \(1/e\) changes the one-oxygen \(D_{\rm eff}\) by \(-51\) % or \(+64\) %. The effect of vacancy charge is not estimated.

Three other effects are small for these inputs. Oxygen diffuses about 42 nm during the hold, against 67 µm for the vacancies. One surface produces a relative depletion of \(4.3\times10^{-5}\) at mid-wafer, which supports the deep-wafer solution. Exchange of native defects at the surface, estimated by comparing \(D_{\rm self}N_s\) with \(D_{\rm eff}C_0\), where \(D_{\rm self}\) is a rough silicon self-diffusivity, is about 0.2 % of the vacancy transport scale.

## Numbers as computed

```
TESTS
bonds per site 2, VO ways 6, VO2 ways 3
counted K / mass-action K: 1.00103
trap lattice D/D_free: 0.41799, formula 0.41806
blocked-jump loss / trap fraction: 1.147
reaction lag, mode 0.002365, formula 0.002367
uneven oxygen, K C_O from 0.2 to 3.0: total ratio at rest 3.3333
EXAMPLE INPUTS (rough)
temperature 900 C, kT 0.10109 eV, hold 10 s
C_O 5.0e+17 cm^-3, initial C_T 1.0e+13 cm^-3
site density 5.0e+22 cm^-3, effective binding 1.10 eV
D_V prefactor 1.0e-03 cm^2/s, migration energy 0.45 eV
capture radius 0.50 nm, half wafer 388 um
EXAMPLE RESULTS
K 3.1892e-18 cm^3, K C_O 1.5946
free fraction 0.3854, initial C_V 3.854e+12 cm^-3
D_V 1.1663e-05 cm^2/s, D_eff 4.4953e-06 cm^2/s
apparent activation energy 1.1260 eV
trapping rate 3.664e+06 /s, release 2.298e+06 /s
sqrt(D t): trapped 67.05 um, no traps 108.00 um
C_T/C_0 at 50 um: full 0.4020, formula 0.4020, no traps 0.2566
C_T/C_0 at 100 um: full 0.7084, formula 0.7084, no traps 0.4874
C_T/C_0 at 200 um: full 0.9651, formula 0.9651, no traps 0.8096
largest profile difference, full - formula: 4.1e-05
lost dose: full 7.5656e+10 cm^-2, formula 7.5654e+10 cm^-2
800 C: K C_O 4.395, D_eff 1.428e-06 cm^2/s
900 C: K C_O 1.595, D_eff 4.495e-06 cm^2/s
1000 C: K C_O 0.678, D_eff 9.858e-06 cm^2/s
1100 C: K C_O 0.327, D_eff 1.681e-05 cm^2/s
NEGLECTED EFFECTS (rough)
D_eff for binding -0.1 eV 7.322e-06, +0.1 eV 2.206e-06 cm^2/s
VO diffusivity 1.11e-07 cm^2/s, raises D_eff by 1.52 %
VO2 with E_2 1.1 eV: VO2/VO 0.133, D_eff 4.156e-06 cm^2/s (-7.6 %)
VO2 with E_2 1.5 eV: VO2/VO 6.95, D_eff 8.530e-07 cm^2/s (-81.0 %)
trap saturation, relative change of D_eff 1.5e-05
reaction lag, relative change of rate 2.7e-08
oxygen diffusion length 41.9 nm
blocked jumps near oxygen, relative 1.1e-05
finite thickness, mid-wafer deficit 4.3e-05 (one surface)
native-defect exchange / vacancy transport 2.2e-03
```
